# How stress-free strain biases the polarization direction in cubic ferroelectrics: verification in Python

```python
"""
Result under test: in a stress-free cubic ferroelectric, eliminating strain
changes the quartic energy (B + Delta*g)*x**2 as follows:
  volume strain lowers B only;
  Eg strain adds (q11-q12)**2/(C11-C12) to Delta (towards tetragonal);
  T2g strain subtracts q44**2/(2*C44) from Delta (towards rhombohedral).
Symbols: P polarization (C/m2), x = |P|**2,
  X = P1^2 P2^2 + P2^2 P3^2 + P3^2 P1^2, g = X/x**2,
  a, b11, b12 clamped Landau coefficients, B = b11, Delta = b12 - 2*b11,
  sixth-order energy c*x**3 - h*x*X, C stiffness, q strain coupling.
Strain is in Voigt form with engineering shears. Energy density in GJ/m3.
"""
import itertools
import numpy as np
from scipy.constants import k as k_B, epsilon_0, e as e_charge
from scipy.optimize import minimize

rng = np.random.default_rng(4)


def stiffness(m):
    C = np.zeros((6, 6))
    C[:3, :3] = m["C12"]
    C[range(3), range(3)] = m["C11"]
    C[range(3, 6), range(3, 6)] = m["C44"]
    return C


def strain_force(P, m):
    s = P**2
    normal = m["q11"] * s + m["q12"] * (s.sum() - s)
    shear = m["q44"] * np.array([P[1]*P[2], P[2]*P[0], P[0]*P[1]])
    return np.concatenate([normal, shear])


def energy(P, strain, m):
    s = P**2
    x = s.sum()
    X = s[0]*s[1] + s[1]*s[2] + s[2]*s[0]
    landau = (m["a"]*x + m["b11"]*(s**2).sum() + m["b12"]*X
              + m["c"]*x**3 - m["h"]*x*X)
    return (landau + 0.5*strain @ stiffness(m) @ strain
            - strain_force(P, m) @ strain)


def anisotropy_g(P):
    s = P**2
    return (s[0]*s[1] + s[1]*s[2] + s[2]*s[0]) / s.sum()**2


# Strain subspaces of the three symmetry channels (columns).
VOLUME = np.array([[1, 1, 1, 0, 0, 0]]).T / np.sqrt(3)
EG = np.array([[-1, -1, 2, 0, 0, 0], [1, -1, 0, 0, 0, 0]]).T \
    / np.sqrt([6, 2])
T2G = np.eye(6)[:, 3:]
ALL = np.eye(6)
CLAMPED = np.zeros((6, 0))


def relaxed_strain(P, m, basis):
    """Strain that minimizes the energy inside the given subspace."""
    C = stiffness(m)
    y = np.linalg.solve(basis.T @ C @ basis, basis.T @ strain_force(P, m))
    return basis @ y


def gain(P, m, basis):
    return (energy(P, np.zeros(6), m)
            - energy(P, relaxed_strain(P, m, basis), m))


def channel_shifts(m):
    """Derived changes (dB, dDelta) for each released channel."""
    vol = (m["q11"] + 2*m["q12"])**2 / (m["C11"] + 2*m["C12"])
    eg = (m["q11"] - m["q12"])**2 / (m["C11"] - m["C12"])
    t2g = m["q44"]**2 / m["C44"]
    return {"volume": (-vol/6, 0.0), "Eg": (-eg/3, eg),
            "T2g": (0.0, -t2g/2)}


# Test: the six strain components hold three different irreducible
# representations, so only three invariant couplings exist.
characters = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.eye(3)[list(perm)] * np.array(signs)[:, None]
        characters.append((np.trace(R)**2 + np.trace(R @ R)) / 2)
n_couplings = np.mean(np.square(characters))
assert len(characters) == 48 and abs(n_couplings - 3) < 1e-12

# Test: gain of every channel, for random crystals and polarizations.
worst = 0.0
for _ in range(200):
    C11 = rng.uniform(1, 3)
    m = dict(a=rng.normal(), b11=rng.normal(), b12=rng.normal(), c=1.0,
             h=0.2, C11=C11, C12=C11*rng.uniform(-0.4, 0.9),
             C44=rng.uniform(0.3, 2), q11=rng.normal(), q12=rng.normal(),
             q44=rng.normal())
    P = rng.normal(size=3)
    P /= np.linalg.norm(P)
    g = anisotropy_g(P)
    total = 0.0
    for name, basis in [("volume", VOLUME), ("Eg", EG), ("T2g", T2G)]:
        dB, dD = channel_shifts(m)[name]
        total += dB + dD*g
        worst = max(worst, abs(gain(P, m, basis) + dB + dD*g))
    worst = max(worst, abs(gain(P, m, ALL) + total))
assert worst < 1e-10


def full_minimum(m, basis, scale=(0.1, 0.01, 1e3)):
    """Numerical minimum over polarization and allowed strain together."""
    p_unit, s_unit, f_unit = scale

    def objective(z):
        return f_unit*energy(z[:3]*p_unit, basis @ (z[3:]*s_unit), m)

    best = None
    for _ in range(8):
        start = rng.normal(size=3)
        start *= 2.5/np.linalg.norm(start)
        z0 = np.concatenate([start, np.zeros(basis.shape[1])])
        r = minimize(objective, z0, method="BFGS", options={"gtol": 1e-8})
        if best is None or r.fun < best.fun:
            best = r
    return best.x[:3]*p_unit, basis @ (best.x[3:]*s_unit), best.fun/f_unit


def radial_minimum(a, beta, gamma):
    """x and energy at the minimum of a*x + beta*x^2 + gamma*x^3."""
    x = (-beta + np.sqrt(beta**2 - 3*a*gamma)) / (3*gamma)
    return x, a*x + beta*x**2 + gamma*x**3


DIRECTIONS = {"[100]": 0.0, "[110]": 0.25, "[111]": 1/3}

# Rough round parameters in the regime of barium titanate. The
# value of q44 is low: at the real rhombohedral polarization, roughly
# 33 uC/cm^2, it gives only about half or less of the real shear.
bto = dict(a=-0.03, b11=0.35, b12=0.50, c=4.0, h=0.0,
           C11=180.0, C12=100.0, C44=120.0, q11=11.0, q12=0.2, q44=3.6)
B0, D0 = bto["b11"], bto["b12"] - 2*bto["b11"]
shifts = channel_shifts(bto)

print("Inputs, rough barium titanate regime:")
print(f"a = {bto['a']:.3f} GJ m/C^2")
print(f"b11 = {bto['b11']:.2f}, b12 = {bto['b12']:.2f} GJ m^5/C^4")
print(f"c = {bto['c']:.1f} GJ m^9/C^6")
print(f"C11, C12, C44 = {bto['C11']:.0f}, {bto['C12']:.0f}, "
      f"{bto['C44']:.0f} GPa")
print(f"q11, q12, q44 = {bto['q11']:.1f}, {bto['q12']:.1f}, "
      f"{bto['q44']:.1f} GJ m/C^2")
print(f"independent strain couplings by group average: {n_couplings:.0f}")
print(f"largest channel-gain error, 200 random crystals: {worst:.0e}")
print("Shifts of B and Delta (GJ m^5/C^4):")
for name, (dB, dD) in shifts.items():
    print(f"  {name}: dB = {dB:.4f}, dDelta = {dD:.4f}")

print("Released channel: B, Delta (GJ m^5/C^4), direction,")
print("  P (uC/cm^2), energy (MJ/m^3)")
cases = [("none", CLAMPED, []), ("volume", VOLUME, ["volume"]),
         ("Eg", EG, ["Eg"]), ("T2g", T2G, ["T2g"]),
         ("all", ALL, ["volume", "Eg", "T2g"])]
for label, basis, names in cases:
    B = B0 + sum(shifts[n][0] for n in names)
    D = D0 + sum(shifts[n][1] for n in names)
    table = {d: radial_minimum(bto["a"], B + D*g, bto["c"])
             for d, g in DIRECTIONS.items()}
    winner = min(table, key=lambda d: table[d][1])
    x_pred, f_pred = table[winner]
    P_num, strain_num, f_num = full_minimum(bto, basis)
    assert winner == ("[100]" if D > 0 else "[111]")
    assert abs(anisotropy_g(P_num) - DIRECTIONS[winner]) < 1e-3
    assert abs(np.linalg.norm(P_num)/np.sqrt(x_pred) - 1) < 1e-3
    assert abs(f_num/f_pred - 1) < 1e-4
    print(f"  {label}: {B:.4f}, {D:.4f}, {winner}, "
          f"{100*np.sqrt(x_pred):.2f}, {1e3*f_pred:.3f}")

# The last case is the fully relaxed crystal: keep its results.
B_rel, D_rel, relaxed, x_T, f_T = B, D, table, x_pred, f_pred
print("Fully relaxed crystal, P (uC/cm^2) and energy (MJ/m^3):")
for d, (x, f) in relaxed.items():
    print(f"  {d}: {100*np.sqrt(x):.2f}, {1e3*f:.3f}")

# Test: spontaneous strains against the numerical minimum.
volume_strain = (bto["q11"] + 2*bto["q12"])*x_T/(bto["C11"] + 2*bto["C12"])
tetragonal_strain = (bto["q11"] - bto["q12"])*x_T/(bto["C11"] - bto["C12"])
normal = np.sort(strain_num[:3])
assert abs(normal.sum()/volume_strain - 1) < 2e-3
assert abs((normal[2] - normal[0])/tetragonal_strain - 1) < 2e-3
eta_long = volume_strain/3 + 2*tetragonal_strain/3
eta_side = volume_strain/3 - tetragonal_strain/3
x_R = relaxed["[111]"][0]
shear_R = bto["q44"]*x_R/(3*bto["C44"])
strain_R = relaxed_strain(np.ones(3)*np.sqrt(x_R/3), bto, ALL)
assert np.allclose(strain_R[3:], shear_R, rtol=1e-9)
assert np.ptp(strain_R[:3]) < 1e-12
print(f"[100] volume strain = {100*volume_strain:.3f} %")
print(f"[100] eta3 - eta1 = {100*tetragonal_strain:.3f} %")
print(f"[100] strain along P = {100*eta_long:.3f} %")
print(f"[100] strain across P = {100*eta_side:.3f} %")
print(f"[111] engineering shear = {100*shear_R:.4f} %")

# Test: coupling threshold between the two phases.
q_threshold = np.sqrt((bto["C11"] - bto["C12"])
                      * (bto["q44"]**2/(2*bto["C44"]) - D0))
for factor, g_expected in [(0.9, 1/3), (1.1, 0.0)]:
    trial = dict(bto, q11=bto["q12"] + factor*q_threshold)
    P_num = full_minimum(trial, ALL)[0]
    assert abs(anisotropy_g(P_num) - g_expected) < 2e-3
print(f"threshold q11-q12 = {q_threshold:.3f} GJ m/C^2")
print(f"example   q11-q12 = {bto['q11'] - bto['q12']:.3f} GJ m/C^2")

# Test: with anisotropic sixth order, volume strain can change the phase
# through the size of P, although it leaves Delta alone.
toy = dict(a=-1.0, b11=1.5, b12=3.1, c=1.0, h=0.3,
           C11=4.0, C12=1.0, C44=1.0, q11=2.0, q12=2.0, q44=0.0)
P_before = full_minimum(toy, CLAMPED, (1, 1, 1))[0]
P_after = full_minimum(toy, VOLUME, (1, 1, 1))[0]
assert anisotropy_g(P_before) < 2e-3
assert abs(anisotropy_g(P_after) - 1/3) < 2e-3
toy_D = toy["b12"] - 2*toy["b11"]
x_switch = toy_D/toy["h"]
assert P_before @ P_before < x_switch < P_after @ P_after
print("Dimensionless model with anisotropic sixth order:")
print(f"  a={toy['a']:.0f}, b11={toy['b11']}, b12={toy['b12']}, "
      f"c={toy['c']:.0f}, h={toy['h']}")
print(f"  C11={toy['C11']:.0f}, C12={toy['C12']:.0f}, "
      f"q11=q12={toy['q11']:.0f}, q44={toy['q44']:.0f}")
print(f"  B: {toy['b11']:.2f} -> "
      f"{toy['b11'] + channel_shifts(toy)['volume'][0]:.2f}, "
      f"Delta = {toy_D:.2f}")
print(f"  clamped: x = {P_before @ P_before:.3f}, "
      f"g = {anisotropy_g(P_before):.3f}")
print(f"  volume free: x = {P_after @ P_after:.3f}, "
      f"g = {anisotropy_g(P_after):.3f}")
print(f"  switching value Delta/h = {x_switch:.3f}")

# Sizes of neglected effects for the example's own numbers.
print("Neglected effects:")
h_rough = 1.5*bto["c"]      # halves the sixth-order coefficient on [111]
P_num = full_minimum(dict(bto, h=h_rough), ALL)[0]
assert anisotropy_g(P_num) < 1e-3
print(f"  sixth-order h = {h_rough:.1f} GJ m^9/C^6, energies (MJ/m^3):")
for d, g in DIRECTIONS.items():
    f = radial_minimum(bto["a"], B_rel + D_rel*g, bto["c"] - h_rough*g)[1]
    print(f"    {d}: {1e3*f:.3f}")
modulus_ratio = 10.0        # rough; C11-C12 assumed to change by the same fraction
softening = modulus_ratio*eta_long
print(f"  third/second-order modulus ratio, rough: {modulus_ratio:.0f}")
print(f"  stiffness change by strain = {100*softening:.1f} %")
print(f"  effective Delta change at this polarization = "
      f"{softening*shifts['Eg'][1]:.3f} GJ m^5/C^4")
unscreened = 2*epsilon_0*abs(bto["a"])*1e9
print(f"  unscreened energy share that cancels a = {unscreened:.1e}")
cell_nm, temperature = 0.4, 300.0
gap_cell = (relaxed["[111]"][1] - f_T)*1e9*(cell_nm*1e-9)**3
thermal = k_B*temperature
print(f"  cell edge = {cell_nm:.1f} nm, temperature = {temperature:.0f} K")
print(f"  [111]-[100] gap per cell = {1e3*gap_cell/e_charge:.3f} meV")
print(f"  thermal energy = {1e3*thermal/e_charge:.2f} meV")
print(f"  cells whose gap equals thermal energy = {thermal/gap_cell:.0f}")

print("all assertions hold")
```

It prints:

```
Inputs, rough barium titanate regime:
a = -0.030 GJ m/C^2
b11 = 0.35, b12 = 0.50 GJ m^5/C^4
c = 4.0 GJ m^9/C^6
C11, C12, C44 = 180, 100, 120 GPa
q11, q12, q44 = 11.0, 0.2, 3.6 GJ m/C^2
independent strain couplings by group average: 3
largest channel-gain error, 200 random crystals: 4e-15
Shifts of B and Delta (GJ m^5/C^4):
  volume: dB = -0.0570, dDelta = 0.0000
  Eg: dB = -0.4860, dDelta = 1.4580
  T2g: dB = 0.0000, dDelta = -0.0540
Released channel: B, Delta (GJ m^5/C^4), direction,
  P (uC/cm^2), energy (MJ/m^3)
  none: 0.3500, -0.2000, [111], 17.80, -0.539
  volume: 0.2930, -0.2000, [111], 18.60, -0.601
  Eg: -0.1360, 1.2580, [100], 25.02, -1.430
  T2g: 0.3500, -0.2540, [111], 18.04, -0.557
  all: -0.1930, 1.2040, [100], 26.19, -1.675
Fully relaxed crystal, P (uC/cm^2) and energy (MJ/m^3):
  [100]: 26.19, -1.675
  [110]: 20.45, -0.773
  [111]: 18.86, -0.623
[100] volume strain = 0.206 %
[100] eta3 - eta1 = 0.926 %
[100] strain along P = 0.686 %
[100] strain across P = -0.240 %
[111] engineering shear = 0.0356 %
threshold q11-q12 = 4.508 GJ m/C^2
example   q11-q12 = 10.800 GJ m/C^2
Dimensionless model with anisotropic sixth order:
  a=-1, b11=1.5, b12=3.1, c=1, h=0.3
  C11=4, C12=1, q11=q12=2, q44=0
  B: 1.50 -> 0.50, Delta = 0.10
  clamped: x = 0.264, g = 0.000
  volume free: x = 0.442, g = 0.333
  switching value Delta/h = 0.333
Neglected effects:
  sixth-order h = 6.0 GJ m^9/C^6, energies (MJ/m^3):
    [100]: -1.675
    [110]: -0.918
    [111]: -0.746
  third/second-order modulus ratio, rough: 10
  stiffness change by strain = 6.9 %
  effective Delta change at this polarization = 0.100 GJ m^5/C^4
  unscreened energy share that cancels a = 5.3e-04
  cell edge = 0.4 nm, temperature = 300 K
  [111]-[100] gap per cell = 0.420 meV
  thermal energy = 25.85 meV
  cells whose gap equals thermal energy = 62
all assertions hold
```
